\section*{Why (001) Films Keep Their Sublattices Aligned and (111) Films Do Not}

\section{A bond with the wrong sign of strain}

Stretch a silicon-like film by 1\% in its plane and let it contract along its normal. It is tempting to place every atom by applying the macroscopic strain to its old position. For a (001) film this gives the right structure. For a (111) film it fails: in the model solved below, it shortens the bond along the normal from 235.1 to 234.1 pm, whereas the relaxed bond is 235.3 pm long. Even the sign of the bond's strain is wrong. An electronic calculation for the film would then start from the wrong crystal.

The missing ingredient is a rigid shift of one sublattice against the other. Symmetry decides whether this shift may occur, and forces decide how large it is.

Diamond consists of two face-centred cubic sublattices. With cubic lattice constant $a$ and $\ell=a/4$, the bonds from an atom of sublattice 1 to its neighbours on sublattice 2 are $\mathbf d_i=\ell\mathbf s_i$, where
\begin{equation}
\begin{aligned}
\mathbf s_1&=(1,1,1), & \mathbf s_2&=(1,-1,-1),\\
\mathbf s_3&=(-1,1,-1), & \mathbf s_4&=(-1,-1,1).
\end{aligned}
\end{equation}
Their common length is $d=\sqrt3\,\ell$. Under a homogeneous deformation $F$ they become
\begin{equation}
\mathbf b_i=F\mathbf d_i+\mathbf u .
\label{eq:bond}
\end{equation}
The internal displacement $\mathbf u$ is the shift of sublattice 2 relative to sublattice 1 beyond what $F$ prescribes. I consider the uniform interior of a film with two atoms per primitive cell, a traction-free normal and no applied electric field.

\section{What a symmetry operation does to the shift}

Let $R$ be the rotation or reflection part of an operation that maps the deformed crystal with $\mathbf u=0$ onto itself. If it keeps each sublattice, it turns the relative shift into $R\mathbf u$. If it exchanges the sublattices, the labels must be swapped back, which reverses the relative vector:
\begin{equation}
\mathbf u\to R\mathbf u\ \text{(kept)},\qquad
\mathbf u\to -R\mathbf u\ \text{(exchanged)} .
\label{eq:action}
\end{equation}

Inversion about a bond centre has $R=-I$ and exchanges the sublattices, so it sends $\mathbf u$ to $-(-I)\mathbf u=\mathbf u$. Inversion symmetry therefore cannot forbid an internal displacement. Every other exchanging operation is this inversion combined with a sublattice-keeping operation $R'$. It has $R=-R'$ and acts on $\mathbf u$ as $R'$, which adds no new condition. The site symmetry of a single atom thus settles the matter. For the same reason the selection rule carries over to III-V zincblende crystals, which lack the exchanging operations.

Let $E(\mathbf u)$ be the energy per cell at fixed $F$. For every $R$ in the site group of the deformed crystal, $E(R\mathbf u)=E(\mathbf u)$. Differentiating at $\mathbf u=0$ shows that the gradient $\mathbf g$ obeys
\begin{equation}
\mathbf g=R\mathbf g .
\label{eq:gradient}
\end{equation}
The force $-\mathbf g$ on the relative coordinate can point only along directions that all site operations leave unchanged.

The same holds for the displacement itself. In the unstrained crystal $\mathbf u=0$ is a stable minimum. As strain is applied, this minimum moves continuously and remains locally unique while the matrix of second derivatives is positive definite. A site operation maps the minimum onto an equivalent one on the same continuous branch, hence onto itself, so $\mathbf u=R\mathbf u$.

\section{The (001) film: three half-turns are enough}

Take $x,y,z$ along the cube axes. Isotropic in-plane strain and a free normal give
\begin{equation}
F=\operatorname{diag}(1+\epsilon_\parallel,\,1+\epsilon_\parallel,\,1+\epsilon_\perp).
\end{equation}
Consider the half-turn about $x$, $R_x=\operatorname{diag}(1,-1,-1)$. It exchanges $\mathbf s_1$ with $\mathbf s_2$ and $\mathbf s_3$ with $\mathbf s_4$, so it is a site operation of the unstrained crystal. Diagonal matrices commute, hence $R_xF\mathbf d_i=FR_x\mathbf d_i$, which is again a deformed bond. The operation survives the strain. The half-turns about $y$ and $z$ survive for the same reason.

Now apply the condition $\mathbf u=R\mathbf u$. The half-turn about $x$ requires $u_y=-u_y$ and $u_z=-u_z$, leaving only $u_x$. The half-turn about $y$ requires $u_x=-u_x$. Therefore
\begin{equation}
\mathbf u=0\qquad\text{for the (001) film}.
\end{equation}
Small strain was not assumed, so the result holds at every order along the stable branch. Nor was $F_{xx}=F_{yy}$ used: unequal stretches along the cube axes also leave $\mathbf u=0$. The full site group of the equibiaxial film, $D_{2d}$, has eight operations, but these three rotations suffice.

In terms of atomic layers, an atom has two bonds pointing up and two pointing down, with vertical components $\pm\ell(1+\epsilon_\perp)$. A vertical shift of one sublattice would make one set steeper and the other flatter. The half-turn about $x$ exchanges the two sets, so neither direction of shift is preferred.

\section{The (111) film: one direction is left free}

Let $\mathbf n=(1,1,1)/\sqrt3$. The deformation stretches all directions perpendicular to $\mathbf n$ equally and $\mathbf n$ itself by a different amount. The half-turns about the cube axes move $\mathbf n$ and are lost. What survives is the threefold rotation about $\mathbf n$, with three mirror planes containing $\mathbf n$: the six operations of $C_{3v}$.

The threefold rotation leaves no vector perpendicular to $\mathbf n$ unchanged, but it leaves $\mathbf n$ itself alone, and so do the mirrors. Hence
\begin{equation}
\mathbf u=u\,\mathbf n ,
\end{equation}
with $u$ undetermined by symmetry. One bond points along the normal and three point obliquely to the other side. No surviving operation exchanges the single bond with the three, so nothing requires their forces to balance at the position given by $F$.

The (111) layers show this directly. In the unstrained crystal, wide spacings $d$ alternate with narrow spacings $d/3$. A homogeneous strain scales both equally and preserves the ratio 3. The shift $u$ adds to the wide spacing and subtracts from the narrow one, so the ratio becomes a free structural parameter.

A (110) film is a third case. Its site group is $C_{2v}$ with the twofold axis along $[001]$, which lies in the film plane. The displacement is allowed along this axis, not along the film normal.

\section{One constant at small strain}

At first order, $\mathbf u$ is linear in the symmetric strain $\epsilon_{jk}$, and the coefficients must respect the full site symmetry $T_d$ of the unstrained crystal. The component $u_x$ is even under the half-turn about $x$ and odd under those about $y$ and $z$. Diagonal strains are even under all three, so they cannot produce $u_x$. The shear $\epsilon_{xy}$ is even under the half-turn about $z$, and $\epsilon_{xz}$ is even under that about $y$; both are excluded. Only $\epsilon_{yz}$ has the same parities as $u_x$. The threefold rotation about $[111]$ permutes the axes cyclically and makes the three coefficients equal:
\begin{equation}
u_x=-\zeta\frac a2\epsilon_{yz},\quad
u_y=-\zeta\frac a2\epsilon_{zx},\quad
u_z=-\zeta\frac a2\epsilon_{xy}.
\label{eq:linear}
\end{equation}
Here $\epsilon_{yz}$ is the tensor shear, half the engineering shear. The dimensionless $\zeta$ is the internal-strain parameter.

For a (111) film, $\epsilon=\epsilon_\parallel I+(\epsilon_\perp-\epsilon_\parallel)\mathbf n\mathbf n^{T}$. Every element of $\mathbf n\mathbf n^T$ is $1/3$, so the diagonal and off-diagonal elements are
\begin{equation}
h=\frac{2\epsilon_\parallel+\epsilon_\perp}{3},\qquad
e=\frac{\epsilon_\perp-\epsilon_\parallel}{3}.
\label{eq:he}
\end{equation}
All three components in \eqref{eq:linear} equal $-\zeta ae/2$. Their vector sum has length $\sqrt3$ times one component, which gives
\begin{equation}
u=-\zeta\frac{\sqrt3\,a}{2}\,e=-2\zeta d\,e .
\label{eq:u111}
\end{equation}
A film viewed along a cube diagonal contains shear relative to the cube axes, even though its strain is equibiaxial in its own plane. When $\epsilon_\perp=\epsilon_\parallel$ the strain is hydrostatic, $e=0$, and the displacement disappears.

\section{A solvable model of the forces}

The Keating model assigns energy to changes in bond lengths and angles. Per two-atom cell,
\begin{equation}
E=\frac{3}{8d^2}\left[\alpha\sum_i(b_i^2-d^2)^2
+2\beta\sum_{i<j}\left(\mathbf b_i\cdot\mathbf b_j+\frac{d^2}{3}\right)^2\right].
\label{eq:keating}
\end{equation}
The constants $\alpha$ and $\beta$ measure resistance to stretching and bending. The factor 2 counts the angles at both atoms: the bonds leaving sublattice 2 are $-\mathbf b_i$ and have the same scalar products.

Write $\mathbf b_i=\ell(\mathbf s_i+\boldsymbol\eta_i)$. Since $\mathbf s_i\cdot\mathbf s_j=-1$ for different bonds and $d^2=3\ell^2$, the brackets are, to first order,
\begin{equation}
\begin{aligned}
b_i^2-d^2&=2\ell^2\,\mathbf s_i\cdot\boldsymbol\eta_i,\\
\mathbf b_i\cdot\mathbf b_j+d^2/3&=\ell^2(\mathbf s_i\cdot\boldsymbol\eta_j+\mathbf s_j\cdot\boldsymbol\eta_i).
\end{aligned}
\end{equation}

Apply one shear $\epsilon_{yz}=e$ and write $u_x=\ell w$. Then $\boldsymbol\eta_i=(w,\,e s_{iz},\,e s_{iy})$. Each bond satisfies $s_{ix}s_{iy}s_{iz}=1$, so $s_{iy}s_{iz}=s_{ix}$ and
\begin{equation}
\mathbf s_i\cdot\boldsymbol\eta_i=s_{ix}w+2e s_{iy}s_{iz}=s_{ix}(w+2e).
\end{equation}
The four stretching terms add up to $4\cdot4\ell^4(w+2e)^2$. For the angles,
\begin{equation}
\mathbf s_i\cdot\boldsymbol\eta_j+\mathbf s_j\cdot\boldsymbol\eta_i
=w(s_{ix}+s_{jx})+2e(s_{iy}s_{jz}+s_{iz}s_{jy}).
\end{equation}
This is $2(w-2e)$ for pair $(1,2)$, $-2(w-2e)$ for pair $(3,4)$, and zero for the other four pairs. The sum of squares is $8\ell^4(w-2e)^2$, doubled by the prefactor. With $3/(8d^2)=1/(8\ell^2)$,
\begin{equation}
E=\frac{a^2}{8}\left[\alpha(w+2e)^2+\beta(w-2e)^2\right].
\label{eq:competition}
\end{equation}

The two terms pull in opposite directions. Stretching is relieved at $w=-2e$, where bond lengths are unchanged to first order; the $\beta$ term is relieved at $w=+2e$, where the scalar products are unchanged. A scalar product depends on bond lengths as well as on the angle, so this is not the point of unchanged angles, which lies at $w=+e$. Setting the derivative to zero gives
\begin{equation}
\alpha(w+2e)+\beta(w-2e)=0
\;\Rightarrow\; w=-2e\,\frac{\alpha-\beta}{\alpha+\beta}.
\end{equation}
Equation \eqref{eq:linear} reads $\ell w=-2\zeta\ell e$, so
\begin{equation}
\zeta=\frac{\alpha-\beta}{\alpha+\beta}.
\label{eq:zeta}
\end{equation}
Large $\alpha$ drives $\zeta$ towards 1, and large $\beta$ drives it towards $-1$. The second limit is particular to the scalar-product form: a term depending on the angles alone would drive $\zeta$ towards $-1/2$.

The shift also softens the crystal. At the minimum, $w+2e=4e\beta/(\alpha+\beta)$ and $w-2e=-4e\alpha/(\alpha+\beta)$. The square bracket in \eqref{eq:competition} becomes $16e^2\alpha\beta/(\alpha+\beta)$. Dividing by the cell volume $a^3/4$ and equating the result to $2C_{44}e^2$ gives
\begin{equation}
C_{44}=\frac{4\alpha\beta}{a(\alpha+\beta)},\qquad
C_{44}^{\rm clamped}=\frac{\alpha+\beta}{a},
\end{equation}
where the second value follows from $w=0$. Without strain, \eqref{eq:competition} is $2(\alpha+\beta)u_x^2$. The optical stiffness is therefore $4(\alpha+\beta)>0$, which confirms the stable starting point.

For diagonal strain, $\mathbf u=0$ and $\boldsymbol\eta_i=\epsilon\mathbf s_i$. Let $T$ be the trace of $\epsilon$. Each $\mathbf s_i\cdot\boldsymbol\eta_i$ equals $T$. Two bonds agree in sign along just one axis, $k$, so their angle term is $2(2\epsilon_{kk}-T)$, and each axis occurs for two pairs. Summing as before,
\begin{equation}
\begin{aligned}
E&=\frac{a^2}{8}\left[\alpha T^2+\beta\sum_k(2\epsilon_{kk}-T)^2\right]\\
&=\frac{a^2}{8}\left[(\alpha-\beta)T^2+4\beta\sum_k\epsilon_{kk}^2\right].
\end{aligned}
\end{equation}
Division by $a^3/4$ and comparison with the cubic elastic energy give
\begin{equation}
C_{11}=\frac{\alpha+3\beta}{a},\qquad C_{12}=\frac{\alpha-\beta}{a}.
\end{equation}

\section{From the free surface to picometres}

The normal strain follows from zero normal stress. For (001), $C_{11}\epsilon_\perp+2C_{12}\epsilon_\parallel=0$, so $\epsilon_\perp=-2(C_{12}/C_{11})\epsilon_\parallel$. For (111), the energy density is
\begin{equation}
W=\frac32(C_{11}+2C_{12})h^2+6C_{44}e^2 .
\end{equation}
Both $h$ and $e$ change by $1/3$ per unit change of $\epsilon_\perp$. Setting $\partial W/\partial\epsilon_\perp=0$ gives $(C_{11}+2C_{12})h+4C_{44}e=0$. Substitution of \eqref{eq:he} yields
\begin{equation}
\epsilon_\perp=-2\epsilon_\parallel
\frac{C_{11}+2C_{12}-2C_{44}}{C_{11}+2C_{12}+4C_{44}} .
\label{eq:perp}
\end{equation}

Take rough silicon parameters: $a=0.543$ nm, $\alpha=48$ N/m and $\beta=14$ N/m. Then $\zeta=34/62=0.548$. The elastic constants are $C_{11}=165.7$, $C_{12}=62.6$ and $C_{44}=79.8$ GPa. Suppressing the internal displacement would raise $C_{44}$ to 114.2 GPa, an excess of 43\% over the relaxed value.

At $\epsilon_\parallel=1\%$, equation \eqref{eq:perp} gives $\epsilon_\perp=-0.430\%$ for (111). Hence $e=(-0.430-1)/3\,\%=-0.477\%$, and
\begin{equation}
u=0.548\times\frac{\sqrt3}{2}\times543\ \text{pm}\times0.00477
=1.23\ \text{pm}.
\end{equation}
The positive sign lengthens the normal bond. To first order its strain is $\epsilon_\perp-2\zeta e=-0.430\%+0.523\%=+0.093\%$, which explains the reversed sign found at the outset. The three other bonds shorten from 237.1 pm at $u=0$ to 236.7 pm. The ratio of layer spacings rises from 3 to 3.06.

Minimizing the full energy \eqref{eq:keating}, with all components of $\mathbf u$ and of the normal deformation free and an unsymmetrical starting point, also gives 1.23 pm for (111). For (001) it gives $1.1\times10^{-14}$ pm, zero to rounding, and four equal bonds of 236.1 pm. A (110) film at the same in-plane strain has 1.10 pm along $[001]$. The numerical output lists these cases.

\section{Permission is not compulsion}

Symmetry permits a shift in the (111) film but does not compel one. The model shows this at finite strain. Let $p$ and $q$ be the stretch factors along and across $\mathbf n$, and let $u=td$. The normal bond has length $(p+t)d$. The others have axial component $(t-p/3)d$ and transverse component $\sqrt8\,qd/3$, at mutual angles of $120^\circ$. Equation \eqref{eq:keating} becomes
\begin{equation}
\begin{aligned}
\frac{8E}{3d^2}={}&\alpha\left[(p+t)^2-1\right]^2
+3\alpha\left[\left(t-\tfrac p3\right)^2+\tfrac{8q^2}{9}-1\right]^2\\
&+6\beta\left[(p+t)\left(t-\tfrac p3\right)+\tfrac13\right]^2\\
&+6\beta\left[\left(t-\tfrac p3\right)^2-\tfrac{4q^2}{9}+\tfrac13\right]^2 .
\end{aligned}
\end{equation}
At $t=0$ the stretching terms have derivative
\begin{equation}
4\alpha p\left[(p^2-1)-\left(\tfrac{p^2}{9}+\tfrac{8q^2}{9}-1\right)\right]
=\tfrac{32}{9}\alpha p(p^2-q^2).
\end{equation}
The bending terms contribute
\begin{equation}
8\beta p\left[\tfrac{1-p^2}{3}-\left(\tfrac{p^2}{9}-\tfrac{4q^2}{9}+\tfrac13\right)\right]
=-\tfrac{32}{9}\beta p(p^2-q^2).
\end{equation}
Together,
\begin{equation}
\left.\frac{\partial E}{\partial t}\right|_{t=0}
=\frac43d^2(\alpha-\beta)\,p\,(p^2-q^2).
\end{equation}
The driving force vanishes for $p=q$, where cubic symmetry is restored. It also vanishes for $\alpha=\beta$ at any $p$ and $q$. That second zero is a balance special to this model, not a symmetry: interchanging the values of $\alpha$ and $\beta$ reverses the displacement to $-0.90$ pm. Symmetry can guarantee a zero, but it cannot guarantee a nonzero value.

\section{Real films and the limits of the result}

The example is in the regime of silicon under tension on relaxed SiGe containing very roughly one quarter germanium, for films thin enough to stay coherent (the equilibrium critical thickness at this strain is of order 10 nm). Its least certain ingredient is the force law. At fixed $\alpha$ and in-plane strain, changing $\beta$ by $-20\%$ or $+20\%$ moves the (111) displacement to 1.51 or 1.01 pm. Anharmonic Morse bonds, with a rough bond energy of 2.3 eV, lower it by about 5\% relative to the Keating value. Long-range electronic forces are absent from both versions. The normal bond's strain of $+0.09\%$ is a small difference between two larger terms, so another force law can change it by a much larger fraction than it changes the displacement. It stays near $+0.09\%$ in the variants above, but with nearest-neighbour stretching and a term depending on the angles alone it is exactly zero: widening the wide gap changes no angle, so a free normal leaves that bond without tension. In the present model the lengthening thus comes from the length dependence of the $\beta$ term. With the measured elastic constants of silicon, the linear formula gives a positive strain only for $\zeta$ above about 0.46, and $+0.07\%$ to $+0.10\%$ for $\zeta$ between 0.53 and 0.56. A real (001) film may also break the assumed orientation: an off-cut of $4^\circ$ towards $[110]$ introduces shear and gives 0.12 pm at 1\% in-plane strain, about a tenth of the (111) value. That angle is large for an ordinary silicon transistor wafer, though off-cuts of this size are used for III-V growth on silicon.

Temperature does not alter the selection rule. An Einstein estimate at 300 K, based on the optical stiffness alone, gives about 5 pm rms per axis for the relative vibration of two neighbouring atoms. Including all lattice modes of the model raises this to 5.7 pm along the bond and 7.6 pm across it, well above the static shift. The uniform shift $\mathbf u$ is an average over all cells, and its fluctuation shrinks as the crystal grows. The free energy nevertheless has the same site symmetry as the energy, so the mean displacement still vanishes in the (001) film and may remain along $\mathbf n$ in the (111) film.

The (001) zero can fail where its half-turns are lost: near a reconstructed surface, around a defect, or locally in a disordered alloy. It would also fail if the optical stiffness lost its positive sign, since the symmetric state would then be stationary but unstable. At 1\% strain the model is far from this: the lowest stiffness in the (001) film is 246 N/m, against 248 N/m without strain.

An electric field distinguishes diamond from III-V crystals. In a (001) film a field along $z$ breaks the half-turns about $x$ and $y$. In a III-V crystal the sublattices carry different effective charges, so the field can shift them at first order. In diamond structure, bond-centre inversion leaves $\mathbf u$ unchanged but reverses the field, which forbids a linear response. Here inversion does matter, though it had no power to forbid the displacement caused by strain.

\section*{Table of computed values}
\begin{verbatim}
Lattice constant (rough Si): 0.543 nm
Keating alpha, beta (rough Si): 48, 14 N/m
In-plane strain: 1.00 %
unstrained: site operations 24, free components 0
(001) film: site operations 8, free components 0
(111) film: site operations 6, free components 1
(110) film: site operations 4, free components 1
C11, C12: 165.7, 62.6 GPa
C44 relaxed, clamped: 79.8, 114.2 GPa
Internal-strain parameter zeta: 0.5484
(001) normal strain, linear: -0.7556 %
(001) normal strain, full: -0.7622 %
(111) normal strain, linear: -0.4302 %
(111) normal strain, full: -0.4317 %
(111) shear e, linear: -0.4767 %
(001) |u|, numerical zero: 1.1e-14 pm
(111) u along [111], linear: 1.2294 pm
(111) u along [111], full: 1.2287 pm
(110) u along [001], full: 1.1011 pm
Unstrained bond: 235.126 pm
(001) film, all four bonds: 236.104 pm
(111) normal bond, u=0: 234.111 pm
(111) normal bond, relaxed: 235.340 pm
(111) other bonds, u=0: 237.105 pm
(111) other bonds, relaxed: 236.704 pm
(001) layer spacing: 134.715 pm
(111) wide, narrow spacing: 235.340, 76.808 pm
(111) wide/narrow ratio: 3.0640
(111) |u| for alpha=beta: 1.2e-14 pm
(111) u, alpha and beta swapped: -0.8975 pm
Optical stiffness, unstrained: 248.0 N/m
Lowest optical stiffness, (001) film: 245.9 N/m
Optical frequency: 16.41 THz
Finite-strain change of u: -0.06 %
Morse bond energy (rough): 2.3 eV
(111) u with Morse bonds: 1.1726 pm
Morse change of u: -4.56 %
(111) u, beta -20%, +20%: 1.5096, 1.0111 pm
Off-cut from (001) toward [110]: 4.0 degrees
|u| in off-cut film: 0.1163 pm
Temperature: 300 K
Einstein rms relative vibration per axis: 5.03 pm
\end{verbatim}
